\section*{Phonon energy, coupling constant and band mass from polaron output for KCl}

\subsection*{Question}

I have the output of a ground-state calculation for one electron in KCl, treated as a Fröhlich continuum polaron. The input file is missing, so I know neither the phonon energy $\hbar\omega$, nor the coupling constant $\alpha$, nor the band mass $m$. The readings below are made for this exercise and rounded as data are; each uncertainty is one standard deviation, and the three errors are independent.
\begin{itemize}
\item Ground-state energy, measured from the bottom of the bare band: $E = -95.9 \pm 0.1$ meV.
\item Mean number of phonon lines per unit imaginary time in the diagrammatic Monte Carlo sampling: $R = 155.1 \pm 0.3$ ps$^{-1}$.
\item Mean number of phonons in the ground state: $N = 2.20 \pm 0.01$.
\end{itemize}
For the dielectric constants I use the compiled values $\varepsilon_s = 4.815$ (300 K, Andeen 1970) and $\varepsilon_\infty = 2.2$ (temperature not stated, Pishtshev 2010). The energy curve $e(\alpha)=E/\hbar\omega$ may be taken as Feynman's.

How do I recover the three parameters, and how do the errors carry through? Can I get $\hbar\omega$ without trusting the energy curve? I tried the Coulomb virial rule, interaction energy $=-2\times$ kinetic energy, and the phonon energy came out negative.

\subsection*{Answer}

The ratio is $-4$, not $-2$. With the right ratio, $\hbar\omega$ follows from your three readings for any differentiable curve $e(\alpha)$. The curve is needed for $\alpha$, and the dielectric constants are needed for $m$.

\subsubsection*{1. The model and its one dimensionless parameter}

Write $\Omega=\hbar\omega$. For a parabolic band and one dispersionless phonon branch in a volume $V$,
\begin{equation}
H=\frac{p^2}{2m}+\Omega\sum_k a_k^\dagger a_k+\sum_k\left(V_k a_k e^{i k\cdot r}+\text{h.c.}\right),
\end{equation}
with the phonon zero-point energy left out. The coupling is
\begin{equation}
|V_k|^2=\Omega^2\,\frac{4\pi\alpha}{V k^2}\sqrt{\frac{\hbar}{2m\omega}},\qquad
\alpha=\frac{q^2}{4\pi\varepsilon_0\hbar}\sqrt{\frac{m}{2\Omega}}\,\Delta,\qquad
\Delta=\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s},
\end{equation}
where $q$ is the elementary charge. Inserting $\alpha$ into $|V_k|^2$ gives
\begin{equation}
|V_k|^2=\frac{\Omega\, q^2\Delta}{2\varepsilon_0 V k^2},
\end{equation}
so the mass drops out of the interaction. If lengths are measured in $\sqrt{\hbar/2m\omega}$, then $H/\Omega$ contains $\alpha$ as its one parameter. Hence the ground-state energy at zero total momentum is $E=\Omega\,e(\alpha)$.

\subsubsection*{2. Three derivatives of one energy}

The Hellmann--Feynman theorem says that for a normalized eigenstate the derivative of $E$ with respect to a parameter is the expectation value of $\partial H/\partial(\text{parameter})$. I apply it three times, with $e'=de/d\alpha$.

\textbf{Mass.} At fixed $\omega$ and $V_k$, the mass enters through $p^2/2m$ alone, and $\alpha\propto\sqrt m$. The kinetic energy $K$ is therefore
\begin{equation}
K=-m\frac{\partial E}{\partial m}=-\frac{\alpha}{2}\,e'\,\Omega .
\end{equation}

\textbf{Coupling.} Replace $V_k$ by $\lambda V_k$. Then $\alpha$ becomes $\lambda^2\alpha$, and at $\lambda=1$
\begin{equation}
E_{\rm int}=\frac{\partial E}{\partial\lambda}=2\alpha e'\,\Omega .
\end{equation}

\textbf{Phonon frequency.} At fixed $m$ and fixed $V_k$, the expression for $|V_k|^2$ requires $\alpha\propto\omega^{-3/2}$. Hence
\begin{equation}
\Omega N=\omega\frac{\partial E}{\partial\omega}=\Omega\left(e-\frac32\,\alpha e'\right).
\end{equation}

The three parts add up to $\Omega e$, as they must, and the first two give
\begin{equation}
E_{\rm int}=-4K .
\end{equation}
No expansion in $\alpha$ was used. The premises are the Hamiltonian above and differentiability of its ground-state energy.

A direct calculation at small $\alpha$ checks the factors. To first order in $V_k$, the state with one phonon has amplitude $-V_k^*/(\Omega+\hbar^2k^2/2m)$. In the scaled wave number $x=k\sqrt{\hbar/2m\omega}$ the sums become
\begin{equation}
N=\frac{2\alpha}{\pi}\int_0^\infty\!\frac{dx}{(1+x^2)^2}=\frac\alpha2,\qquad
\frac K\Omega=\frac{2\alpha}{\pi}\int_0^\infty\!\frac{x^2\,dx}{(1+x^2)^2}=\frac\alpha2,
\end{equation}
\begin{equation}
\frac{E_{\rm int}}{\Omega}=-\frac{4\alpha}{\pi}\int_0^\infty\!\frac{dx}{1+x^2}=-2\alpha .
\end{equation}
Their sum is $e=-\alpha$, and putting $e=-\alpha$ into the three general relations returns the same three values.

\subsubsection*{3. What the line count measures}

Let $G(\tau)$ be the zero-momentum propagator $\langle 0|e^{-H\tau/\hbar}|0\rangle$, where $|0\rangle$ holds the bare electron at rest and no phonon. Its expansion is $G=\sum_n G_n$, where $G_n$ collects the diagrams with $n$ phonon lines. Each line brings one factor $|V_k|^2$, so $G_n\propto\alpha^n$ at fixed $m$ and $\omega$. Sampling diagrams in proportion to their weights gives
\begin{equation}
\langle n\rangle=\frac{\sum_n nG_n}{\sum_n G_n}=\alpha\,\frac{\partial\ln G}{\partial\alpha}.
\end{equation}
Suppose that $|0\rangle$ overlaps the ground state with weight $Z>0$ and that the long-time form $G\to Z e^{-E\tau/\hbar}$ may be differentiated in $\alpha$. The factor $Z$ then contributes a term that does not grow with $\tau$, and
\begin{equation}
R=\lim_{\tau\to\infty}\frac{\langle n\rangle}{\tau}=-\omega\,\alpha e' .
\end{equation}
In units of $1/\omega$ for the time, the rate is $-\alpha e'$. Comparison with Section 2 gives
\begin{equation}
K=\frac{\hbar R}{2},\qquad E_{\rm int}=-2\hbar R .
\end{equation}
Your line count is thus a measurement of the kinetic energy.

\subsubsection*{4. The phonon energy, without the curve}

The sum of the three parts, $E=K+\Omega N+E_{\rm int}$, now reads $E=\Omega N-\frac32\hbar R$, so
\begin{equation}
\Omega=\frac{E+\frac32\hbar R}{N}.
\end{equation}
The energy budget from your readings is as follows.

\begin{center}
\begin{tabular}{lr}
Part & Energy (meV)\\ \hline
Kinetic, $\hbar R/2$ & $51.0$\\
Interaction, $-2\hbar R$ & $-204.2$\\
Phonons, $E+\frac32\hbar R$ & $57.2$\\
\end{tabular}
\end{center}

Dividing the last row by $N$ gives $\Omega=26.02$ meV.

Your negative result follows if $K=\hbar R/2$ is combined with $E_{\rm int}=-2K$: the phonon part would then be $E+K=-44.9$ meV, whereas $\Omega N$ cannot be negative.

\textbf{Error.} Differentiating the formula for $\Omega$,
\begin{equation}
\delta\Omega=\frac{\delta E+\frac32\hbar\,\delta R-\Omega\,\delta N}{N}.
\end{equation}
For independent errors the three terms add in quadrature:
\begin{equation}
\sigma_\Omega=\frac1N\sqrt{\sigma_E^2+\left(\tfrac32\hbar\sigma_R\right)^2+\Omega^2\sigma_N^2}=0.18\ \text{meV}.
\end{equation}
Inside the root, the energy, the rate and the phonon number enter with $0.10$, $0.30$ and $0.26$ meV. The contribution of the rate is the largest of the three.

\subsubsection*{5. The coupling constant, from Feynman's curve}

Feynman's variational energy is
\begin{equation}
e_F(\alpha)=A(v,w)-\alpha B(v,w),\qquad A=\frac{3(v-w)^2}{4v},
\end{equation}
\begin{equation}
B=\frac{v}{\sqrt\pi}\int_0^\infty\frac{e^{-t}\,dt}{\sqrt{w^2t+\frac{v^2-w^2}{v}\left(1-e^{-vt}\right)}},
\end{equation}
taken at a minimum with respect to $v$ and $w$. I take this curve as the model's $e(\alpha)$ and follow a branch of local minima with positive definite Hessian matrix. The substitution $t=s^2$ removes the integrable singularity at $t=0$.

At a minimum, changes of $v$ and $w$ do not alter the energy to first order. The slope is therefore the explicit derivative, $e_F'=-B$, and the phonon number from Section 2 becomes
\begin{equation}
N=e_F-\frac32\,\alpha e_F'=A+\frac12\,\alpha B .
\end{equation}
This equation contains no $\Omega$, so the reading of $N$ fixes $\alpha$ by itself. With subscripts for partial derivatives, the unknowns $v$, $w$ and $\alpha$ satisfy
\begin{equation}
A_v=\alpha B_v,\qquad A_w=\alpha B_w,\qquad A+\tfrac12\alpha B=N .
\end{equation}
Newton's method gives $v=3.531$, $w=2.469$ and
\begin{equation}
\alpha=3.494.
\end{equation}
On the curve this point has $e_F=-3.682$ and $e_F'=-1.122$.

\textbf{Error.} We need $N'=dN/d\alpha$ along the curve. Let $b=(B_v,B_w)^{T}$ and let $M$ be the Hessian matrix of $A-\alpha B$ in $(v,w)$. Differentiating the two minimum conditions with respect to $\alpha$ gives
\begin{equation}
M\,\frac{d}{d\alpha}\begin{pmatrix}v\\ w\end{pmatrix}=b .
\end{equation}
Since $e_F'=-B$, the second derivative is $e_F''=-b^{T}M^{-1}b$, and
\begin{equation}
N'=-\frac12 e_F'-\frac32\,\alpha e_F''=\frac12B+\frac32\,\alpha\,b^{T}M^{-1}b .
\end{equation}
Both terms are positive, because $B>0$ and $M$ is positive definite. Thus $N$ rises with $\alpha$ along the branch, and one phonon number belongs to one coupling constant there. At your reading $N'=0.829$, hence
\begin{equation}
\delta\alpha=\frac{\delta N}{N'},\qquad \sigma_\alpha=0.012.
\end{equation}

\subsubsection*{6. A check that the data can fail}

Three readings have fixed two parameters, so one combination is left over. Compare the measured energy with the one rebuilt from $\Omega$ and $\alpha$:
\begin{equation}
C=E-\Omega\,e_F(\alpha)=-0.11\ \text{meV}.
\end{equation}
Its error must be formed from the original readings, because $\Omega$ and $\alpha$ both contain $N$. Inserting $\delta\Omega$ and $\delta\alpha$ into $\delta C=\delta E-e_F\,\delta\Omega-\Omega e_F'\,\delta\alpha$ gives
\begin{equation}
\delta C=\left(1-\frac{e_F}{N}\right)\delta E-\frac{3e_F}{2N}\,\hbar\,\delta R+\Omega\left(\frac{e_F}{N}-\frac{e_F'}{N'}\right)\delta N .
\end{equation}
In quadrature this is $\sigma_C=0.57$ meV. The mismatch is smaller than one standard deviation, so the readings are compatible with Feynman's curve at this level of error.

Once the curve is accepted, it offers a second route to the phonon energy, $\Omega_F=E/e_F(\alpha)=26.05$ meV. Here
\begin{equation}
\frac{\delta\Omega_F}{\Omega_F}=\frac{\delta E}{E}-\frac{e_F'}{e_F}\,\frac{\delta N}{N'},
\end{equation}
which gives an uncertainty of $0.10$ meV. That is smaller than $\sigma_\Omega$, at the price of one more premise. The two values are not independent: their difference is $\Omega_F-\Omega=C/e_F$, the same mismatch in another form. I keep $\Omega$ from Section 4 for the mass.

\subsubsection*{7. The band mass}

Solving the definition of $\alpha$ for $m$,
\begin{equation}
m=2\Omega\left(\frac{4\pi\varepsilon_0\hbar\,\alpha}{q^2\Delta}\right)^2 .
\end{equation}
The listed dielectric constants give $\Delta=0.2469$, and the result is $m=0.383\,m_e$, with $m_e$ the free-electron mass.

\textbf{Error from the readings.} Taking the logarithm and differentiating at fixed $\Delta$ gives $\delta m/m=\delta\Omega/\Omega+2\,\delta\alpha/\alpha$. In terms of the readings,
\begin{equation}
\frac{\delta m}{m}=\frac{\delta E+\frac32\hbar\,\delta R}{N\Omega}+\left(\frac{2}{\alpha N'}-\frac1N\right)\delta N .
\end{equation}
The two contributions of $\delta N$ have opposite signs: a larger $N$ raises $\alpha$ but lowers $\Omega$. Adding $\sigma_\Omega/\Omega$ and $2\sigma_\alpha/\alpha$ in quadrature would miss this partial cancellation. The correct quadrature sum over the readings is $0.59$ percent.

\textbf{Error from the dielectric constants.} Hold $\varepsilon_s$ at its listed value and vary $\varepsilon_\infty$. Since $\delta\Delta=-\delta\varepsilon_\infty/\varepsilon_\infty^2$ and $m\propto\Delta^{-2}$,
\begin{equation}
\frac{\delta m}{m}=\frac{2\,\delta\varepsilon_\infty}{\varepsilon_\infty^2\Delta}.
\end{equation}
For an assumed standard deviation of $0.05$ in $\varepsilon_\infty$, this is $8.4$ percent, more than five times the contribution of the readings. Better Monte Carlo statistics would therefore do little for the mass; a sharper $\varepsilon_\infty$ would.

\subsubsection*{8. Result}

\begin{center}
\begin{tabular}{lll}
Parameter & Value & Rests on\\ \hline
$\hbar\omega$ & $26.02\pm0.18$ meV & $E$, $R$, $N$\\
$\alpha$ & $3.494\pm0.012$ & $N$, Feynman's curve\\
$m/m_e$ & $0.38\pm0.03$ & all of these, $\varepsilon_s$, $\varepsilon_\infty$\\
\end{tabular}
\end{center}

The uncertainty of the mass includes the assumed one of $\varepsilon_\infty$. All three values are parameters of the continuum model behind your made-up readings, not measured properties of KCl. If the errors of $E$, $R$ and $N$ are correlated, keep the linear formulas for $\delta\Omega$, $\delta\alpha$ and $\delta m$, collect their coefficients in a vector $g$, and replace the quadrature sums by $\sqrt{g^{T}Sg}$, where $S$ is the covariance matrix of the readings.